# Separating stress exponent and activation energy in dislocation velocity fits

## What the units allow

Let a threading dislocation glide at speed $v$ under an excess shear stress $\tau$ at temperature $T$. The power-law and Arrhenius model is

$$v=v_r\left(\frac{\tau}{\tau_r}\right)^m e^{-E(\beta-\beta_r)},\qquad \beta=\frac1{kT}, \tag{1}$$

where $m$ is the stress exponent and $E$ the activation energy. If the reference stress $\tau_r$ is multiplied by $\lambda$, the right side keeps its value provided that $v_r$ is multiplied by $\lambda^m$. A shift of $\beta_r$ is absorbed by $v_r$ in the same way. The references are therefore conventions, and information about $m$ and $E$ can come only from differences between runs in $L=\ln(\tau/\tau_r)$ and in $\beta$.

A second invariance concerns the unit of energy. Changing it rescales $\beta$ and $E$ inversely, so a measure of separability must not depend on the size of $\beta$ alone. The products $\delta m\,(L_i-\bar L)$ and $\delta E\,(\beta_i-\bar\beta)$ are dimensionless changes of $\ln v$, where $\delta m$ and $\delta E$ are the accuracies wanted and bars denote means over the runs. Dividing them by the standard deviation $\sigma$ of the error in $\ln v$ compares signal with noise. This suggests the matrix

$$A_{i1}=\frac{\delta m\,(L_i-\bar L)}{\sigma},\qquad A_{i2}=-\frac{\delta E\,(\beta_i-\bar\beta)}{\sigma}. \tag{2}$$

Raw regression matrices lack this invariance. In the example below, a design that separates the parameters has condition number 13120 when its columns are $1,L,1/T$ (in 1/K), but 210 with $1/kT$ in 1/eV. A design that fails has 815 in the latter unit. Comparing 13120 with 815 would rank the two designs wrongly.

## Least squares and its error

The logarithm of (1), with a random error added, is

$$y_i=\ln v_i=c+mL_i-E\beta_i+\varepsilon_i. \tag{3}$$

The errors $\varepsilon_i$ are assumed independent, with mean zero and common variance $\sigma^2$; $L_i$ and $\beta_i$ are assumed known. Setting to zero the derivative of $\sum_i(y_i-c-mL_i+E\beta_i)^2$ with respect to $c$ gives $c=\bar y-m\bar L+E\bar\beta$. Inserting this leaves centred variables. With $u=(m/\delta m,\;E/\delta E)^T$ and $z_i=(y_i-\bar y)/\sigma$, the remaining task is to minimise $|z-Au|^2$. Its gradient vanishes when

$$A^TA\,\hat u=A^Tz. \tag{4}$$

Let $\eta_i=\varepsilon_i/\sigma$. Each column of $A$ sums to zero, so subtracting $\bar\eta$ does not alter $A^T\eta$, and

$$\hat u-u=(A^TA)^{-1}A^T\eta .$$

The $\eta_i$ have unit covariance. Hence

$$\operatorname{cov}\hat u=(A^TA)^{-1}A^TA(A^TA)^{-1}=(A^TA)^{-1}. \tag{5}$$

The square roots of the diagonal elements, $q_m$ and $q_E$, are the standard errors divided by the accuracies wanted.

Let $n_m,n_E$ be the column norms of $A$ and $r$ the correlation coefficient of $L$ and $\beta$ over the runs. The minus sign in the second column gives

$$A^TA=\begin{pmatrix}n_m^2&-n_mn_Er\\-n_mn_Er&n_E^2\end{pmatrix}.$$

Its determinant is $n_m^2n_E^2(1-r^2)$. Inverting the matrix gives

$$q_m=\frac1{n_m\sqrt{1-r^2}},\qquad q_E=\frac1{n_E\sqrt{1-r^2}}. \tag{6}$$

The two causes of a large error are now distinct: a small norm means that one factor varies too little for the given noise and number of runs, and $|r|$ near one means that the factors vary together.

## Singular values as a criterion

Write $A=USV^T$ with singular values $s_{\max}\ge s_{\min}$. Their squares are the eigenvalues of $A^TA$, so the trace and determinant give

$$s^2=\tfrac12\left[n_m^2+n_E^2\pm\sqrt{(n_m^2-n_E^2)^2+4n_m^2n_E^2r^2}\right]. \tag{7}$$

For $r=0$ the singular values are the norms. For $|r|\to1$ the larger square tends to the trace, and the smaller is the determinant divided by it:

$$s_{\min}^2\simeq\frac{n_m^2n_E^2(1-r^2)}{n_m^2+n_E^2}. \tag{8}$$

From $(A^TA)^{-1}=VS^{-2}V^T$ follows $q_j^2=\sum_iV_{ji}^2/s_i^2$. The rows of $V$ have unit length, so replacing each $s_i$ by $s_{\min}$ gives $q_j\le1/s_{\min}$. The columns also have unit length, so

$$q_m^2+q_E^2=\frac1{s_{\max}^2}+\frac1{s_{\min}^2}\ge\frac1{s_{\min}^2}.$$

The larger of two squares is at least half their sum. Therefore

$$\frac1{\sqrt2\,s_{\min}}\le\max(q_m,q_E)\le\frac1{s_{\min}}. \tag{9}$$

Call the parameters separated if both $q$ are at most one. Then $s_{\min}\ge1$ guarantees separation and $s_{\min}<1/\sqrt2$ excludes it. Between these values the $q$ themselves must be inspected.

The algorithm is:

1. Choose $\delta m$ and $\delta E$, and obtain $\sigma$ from repeated runs or earlier experience.
2. Form $A$ from (2) and compute its singular value decomposition.
3. Compute $q_j$. Treat $s_{\min}\le10^{-12}s_{\max}$ as zero, and give an infinite $q_j$ to each parameter with a component along the null direction.
4. If both $q_j\le1$, report "separated".
5. Otherwise, if a norm is below one, report "range too small". Even with the other parameter known, that $q_j$ would be $1/n_j>1$. Inspect $r$ as well: if $|r|$ is near one, a wider range alone may not suffice.
6. Otherwise report "confounded". Both norms suffice, so by (6) the failure is due to $r$.

The verdict uses one standard error. For Gaussian noise of known $\sigma$, an individual 95% criterion is $q_j\le1/1.96$, and $s_{\min}\ge1.96$ suffices for it.

Rounding error is a separate matter. Forming $A^TA$ squares the condition number of $A$, which the decomposition avoids. In the confounded example that number is only $2.372/0.309=7.7$. Double precision has no difficulty there; the measurement noise does.

## What confounded data still determine

Suppose first that the runs lie on a line $L=a+b\beta$ with $b\ne0$. Then

$$mL-E\beta=ma-(E-mb)\beta. \tag{10}$$

Replacing $(m,E)$ by $(m+1,E+b)$ adds the constant $a$, which the intercept absorbs. The data determine $E-mb$ and neither parameter by itself.

An experimenter can produce this state by keeping the speed constant. Equation (1) then requires $mL=E\beta+\text{constant}$, so $b=E/m$ and the surviving combination is zero. Choosing temperatures to hold all speeds within a narrow observable window moves a design towards this limit.

For data not exactly on a line, let $b$ be the least-squares slope of $L$ on $\beta$:

$$L_i-\bar L=b(\beta_i-\bar\beta)+w_i,\qquad \sum_iw_i(\beta_i-\bar\beta)=0 .$$

The full fit reads $y_i-\bar y=\hat m(L_i-\bar L)-\hat E(\beta_i-\bar\beta)+e_i$, with residuals $e_i$ orthogonal to both centred columns. Multiply by $\beta_i-\bar\beta$, sum, and divide by $\sum_i(\beta_i-\bar\beta)^2$. The slope of $\ln v$ on $\beta$ alone is then $\hat mb-\hat E$, and the apparent activation energy is

$$E_{\rm app}=\hat E-\hat mb. \tag{11}$$

Its standard error, $\sigma/\sqrt{\sum_i(\beta_i-\bar\beta)^2}=\delta E/n_E$, contains no factor $1/\sqrt{1-r^2}$. An Arrhenius plot can thus be precise while its slope does not give $E$.

The residuals give no warning. They are the projection of $\varepsilon$ onto the space orthogonal to three independent columns, whose dimension is $n-3$ for $n$ runs. The expected residual sum of squares is therefore $(n-3)\sigma^2$, whatever the correlation, as long as the columns remain independent.

## Excess stress in the example films

The example uses rough values in the regime of Si$_{0.8}$Ge$_{0.2}$ films on Si(001): shear modulus $\mu=60$ GPa, Poisson ratio $\nu=0.22$, misfit $f=0.0084$ and Burgers vector $b_0=0.384$ nm. In isotropic elasticity, a film of thickness $h$ with in-plane strains $\epsilon_x,\epsilon_y$ and a free surface stores, per area,

$$\mathcal U=\frac{h\mu}{1-\nu}(\epsilon_x^2+\epsilon_y^2+2\nu\epsilon_x\epsilon_y).$$

At $\epsilon_x=\epsilon_y=f$ its derivative with respect to $\epsilon_x$ is $h\sigma_f$, with $\sigma_f=2\mu f(1+\nu)/(1-\nu)=1.577$ GPa.

A 60° misfit dislocation relieves a displacement $b_0\cos\lambda$ across its line, with $\cos\lambda=1/2$. It releases $\sigma_fhb_0\cos\lambda$ per length and costs the line energy

$$W=\frac{\mu b_0^2(1-\nu\cos^2\theta)}{4\pi(1-\nu)}\ln\frac{\alpha h}{b_0},$$

where $\cos\theta=1/2$ and the core factor is taken as $\alpha=4$. The net force acts on a straight thread of length $h/\cos\phi$, with $\cos\phi=\sqrt{2/3}$. Equating it to $\tau b_0h/\cos\phi$ gives

$$\tau=\sigma_f\cos\lambda\cos\phi-\frac{W\cos\phi}{b_0h}. \tag{12}$$

For $h=20$ nm this is $0.6437-0.4842=0.1595$ GPa. Films of 30, 60 and 150 nm have 0.296, 0.449 and 0.555 GPa. The stress vanishes at 14.05 nm, the critical thickness of this model. The 20 nm value is a small difference of two large terms and is sensitive to the inputs. The bowing of the SiGe lattice constant gives a misfit nearer 0.0075, which lowers this stress to 0.09 GPa and raises the critical thickness to 16 nm. If the biaxial modulus is also taken from cubic elastic constants, about 172 GPa instead of 188 GPa, the values become 0.04 GPa and 18 nm.

## Three designs with sixteen runs

Synthetic speeds are generated with $m=1$, $E=2.0$ eV, and $v=1$ µm/s at 0.4 GPa and 850 K. The noise is $\sigma=0.25$; the accuracies wanted are $\delta m=0.25$ and $\delta E=0.10$ eV. The crossed design measures each of the four films at 775, 825, 875 and 925 K. The paired design gives each film one temperature, the thinnest the hottest, with four repeats. The stresses and temperatures, and how often each occurs, are the same in both; only the pairing differs.

The centred $L$ values of the four films are $-0.725,-0.106,0.310,0.521$. Their squares sum to 0.905, and each occurs four times, so

$$n_m=\frac{0.25}{0.25}\sqrt{4\times0.905}=1.90 .$$

The centred $\beta$ values, from cold to hot, are $1.262,0.354,-0.450,-1.166$ per eV, with squares summing to 3.280. Thus $n_E=(0.10/0.25)\sqrt{4\times3.280}=1.45$.

**Crossed.** Here $r=0$, the singular values equal the norms, and the standard errors are 0.131 in $m$ and 0.069 eV in $E$. The verdict is "separated".

**Paired.** The sum of products of centred values is 1.661, so $r=1.661/\sqrt{0.905\times3.280}=0.964$. The factor $1/\sqrt{1-r^2}$ is 3.8, and the errors grow to 0.494 and 0.260 eV. Equation (7) gives $s_{\min}=0.309$; the limit (8) gives 0.306. Both norms exceed one, so the verdict is "confounded".

**Narrow.** Films of 60 and 150 nm, each measured twice at every temperature, give $r=0$ but $n_m=0.423$. The error in $m$ is 0.591 and the verdict is "range too small". The factors are already crossed, so the cure is a wider range of stress, lower noise or more repeats.

The paired design is tempting because its speeds span a factor of 37, against 447 for the crossed one. Its slope is $b=1.661/3.280=0.506$ eV, so a noise-free Arrhenius plot gives $2.0-0.506=1.494$ eV. Raising $m$ by one and $E$ by $b$ leaves an rms change in $\ln v$ of only 0.126 after the intercept is adjusted, half the noise of one run. The weak singular vector has slope $dE/dm=0.531$ eV, slightly above $b$. The reason is that it minimises the change in $\ln v$ per length of the scaled parameter vector: a small step beyond $b$ raises the change in second order but the length in first order.

In 20000 synthetic experiments per design with Gaussian noise, the scatter was 0.131 and 0.069 eV for the crossed set, and 0.498 and 0.261 eV for the paired set, in agreement with (6). The root-mean-square residual, with $n-3$ degrees of freedom, was 0.250 in both. Both parameters fell within the accuracies wanted in 80.6% of crossed experiments and 25.7% of paired ones.

A single experiment, with the same noise values used in both designs, gave $m=0.97\pm0.16$ and $E=1.87\pm0.08$ eV when crossed, and $m=1.47\pm0.64$ and $E=2.28\pm0.33$ eV when paired. These errors use the residual of that experiment. The crossed energy misses the chosen value by 0.13 eV, more than the accuracy wanted: "separated" describes the expected scatter and does not guarantee each result. The paired fit still gives the surviving combination well, $2.276-0.506\times1.473=1.53$ eV against 1.49 eV.

## Choosing the next run

Let $X$ have rows $(1,L_i,-\beta_i)$ and let $C=\sigma^2(X^TX)^{-1}$ be the covariance of $(\hat c,\hat m,\hat E)$. A new run with row $x^T$ changes $C^{-1}$ to $C^{-1}+xx^T/\sigma^2$. With $\rho=x^TCx$, the new covariance is

$$C'=C-\frac{Cxx^TC}{\sigma^2+\rho}. \tag{13}$$

To verify this, multiply $C'$ on the left by the new inverse. The result is the identity plus $xx^TC$ times

$$\frac1{\sigma^2}-\frac1{\sigma^2+\rho}-\frac{\rho}{\sigma^2(\sigma^2+\rho)}=0 .$$

The variance of parameter $j$ falls by $(Cx)_j^2/(\sigma^2+\rho)$. A greedy search adds, from the available films and temperatures, the run that most reduces $\max(q_m,q_E)$, and repeats until the parameters are separated.

For the paired set, one run suffices: the 20 nm film at 775 K. It breaks the pairing of low stress with high temperature. The errors become 0.185 and 0.098 eV, and $s_{\min}=0.866$ lies in the interval where (9) does not decide; the $q$ values do, narrowly. The predicted speed is 0.028 µm/s, the slowest of the sixteen combinations.

Repeating the whole paired design $k$ times multiplies $X^TX$ by $k$ and divides the errors by $\sqrt k$. The condition $k\ge2.598^2=6.75$ requires seven copies, or 112 runs. This comparison assumes independent errors. The separation also rests on one new run, so that run should itself be repeated to expose a faulty measurement.

## Bias that singular values cannot see

If the true $\ln v$ contains a further term $g_i$, the fitted parameters shift by

$$\Delta\hat\theta=(X^TX)^{-1}X^Tg. \tag{14}$$

Repeating the design multiplies both $X^TX$ and $X^Tg$ by $k$, so the shift remains.

Two shifts have simple estimates in the crossed set. A prefactor proportional to $\beta$ adds $\ln\beta$, whose slope is about $1/\bar\beta=0.073$ eV; the fitted $E$ falls by that amount. If the true temperature is higher than recorded by $\Delta T=10$ K, then $\beta$ is too large by about $k\Delta T\beta^2$. The added term $Ek\Delta T\beta^2$ has slope near $2E\Delta T/T$, and $E$ falls by 0.047 eV. A core factor of 2 instead of 4 in the true stress shifts $m$ by $-0.26$, as much as the accuracy wanted. An error in the film stress does more: a true misfit of 0.0075 shifts $m$ by about $+0.35$, and with the smaller biaxial modulus as well the shift is about $+0.85$.

Kink motion matters more. Let the energy of a kink pair at separation $x$ be $2F_k-K/x-\tau b_0h_kx$, with kink energy $F_k$, kink height $h_k=0.333$ nm and $K=\mu b_0^2h_k^2/8\pi$; an orientation factor of order one is set to unity. The derivative vanishes at $x_*=\sqrt{K/(\tau b_0h_k)}$, where the barrier is

$$2F_k-2\sqrt{K\tau b_0h_k}. \tag{15}$$

The lowering runs from 0.351 eV in the thinnest film to 0.656 eV in the thickest. If it acts in full, the crossed fit shifts by $+3.3$ in $m$ and $-0.52$ eV in $E$, the largest of the effects sized here. The saddle separations are 0.74 to 1.38 nm, only two to four Burgers vectors, so continuum elasticity gives a rough size at best. The estimate also treats the dislocation as perfect, whereas glide dislocations in Si and SiGe are dissociated into partials. For a partial with Burgers vector $b_0/\sqrt3$ that carries half the force, the same formula gives a lowering smaller by the factor $1/\sqrt6\approx0.41$. The even split is only an average: under biaxial stress the two partials take two thirds and one third of the resolved force, which gives factors of 0.47 and 0.33.

Two regimes follow. Let pairs nucleate at rate $J$ per length and kinks run at speed $v_k$. On a short thread of length $\ell$ the kinks reach the ends, and $v=h_kJ\ell$: the full lowering acts, and the factor $\ell\propto h$ adds another $+1.5$ to $m$. On a long thread kinks meet after a length of order $\sqrt{v_k/J}$, so $v\sim h_k\sqrt{Jv_k}$. The thread length drops out and half the lowering acts, which shifts $m$ by about $+1.7$.

In the paired set the thread-length term shifts $m$ by $-0.70$ and $E$ by $-1.19$ eV. The shift in $m$ is negative because $\ln h$ bends upwards as a function of $\beta$ along these four runs while $L$ bends downwards. After the linear part is removed, the two are opposed.

For real SiGe films, a glide activation energy of roughly 2 eV and a stress exponent of roughly 1 to 2 are typical, so the chosen parameters are ordinary. Of the effects sized here, a barrier that depends on stress is the largest when estimated for an undissociated dislocation. By the rough estimates above, it moves the fitted exponent by about 1.7 for long threads and 3.3 for short ones, where the thread length adds another 1.5. Added to $m=1$, these shifts would give exponents of about 2.7 and 5.8, above the typical range. The estimate for an undissociated dislocation therefore probably overstates the effect in real films. With the lowering reduced by the factor 0.41 for partials, the exponents become about 1.7 for long threads and 3.8 for short ones, and only the first lies within the typical range. That agreement confirms little, because the threads here are only 24 to 184 nm long. A rough estimate of $\sqrt{v_k/J}$ gives 17 to 76 nm for $F_k=0.4$ eV but 0.7 to 7 µm for $F_k=0.7$ eV, so these films may well be in the short regime. These sums also assume that the prefactor stays linear in $\tau$; for kinks diffusing over the same potential it tends to $\tau^{3/4}$ once the lowering exceeds $kT$, which reduces the exponents by 0.1 to 0.25. Neither estimate is accurate enough to correct measured exponents. Even a fifth of the lowering estimated for the undissociated dislocation, however, would shift $m$ by more than the statistical error of 0.13. When stress is varied through thickness, the fitted $m$ should therefore be read as an effective exponent for that set of films. The stress formula further assumes that little misfit has been relieved before or during the measurement. A thickness error shared by all runs on one film also violates the independence assumed in (5), and repeats on that film do not average it away. The shifts from the prefactor, thread length, kink-pair lowering, core factor and temperature offset, for both designs, are in the numerical output.

## Calculated quantities

```
Shear modulus 60 GPa, Poisson ratio 0.22, misfit 0.0084
Burgers vector 0.384 nm, kink height 0.333 nm, core factor 4
Film stress 1.577 GPa, resolved 0.644 GPa
Critical thickness 14.05 nm
Thickness 20 nm: excess stress 0.1595 GPa
Thickness 30 nm: excess stress 0.2964 GPa
Thickness 60 nm: excess stress 0.4490 GPa
Thickness 150 nm: excess stress 0.5547 GPa
Temperature 775 K: 1/kT = 14.974 1/eV
Temperature 825 K: 1/kT = 14.066 1/eV
Temperature 875 K: 1/kT = 13.262 1/eV
Temperature 925 K: 1/kT = 12.545 1/eV
Chosen m 1.0, E 2.0 eV; v 1.0 um/s at 0.4 GPa, 850 K
Noise in ln v 0.25; wanted accuracy m 0.25, E 0.10 eV
crossed: runs 16, r 0.0000, norms m 1.903, E 1.449
  s_max 1.903, s_min 1.449, q_m 0.526, q_E 0.690: separated
  standard errors: m 0.131, E 0.069 eV
paired: runs 16, r 0.9641, norms m 1.903, E 1.449
  s_max 2.372, s_min 0.309, q_m 1.978, q_E 2.598: confounded
  standard errors: m 0.494, E 0.260 eV
narrow: runs 16, r 0.0000, norms m 0.423, E 1.449
  s_max 1.449, s_min 0.423, q_m 2.366, q_E 0.690: range too small
  standard errors: m 0.591, E 0.069 eV
crossed: velocities 0.0284 to 12.691 um/s, ratio 447.2
  20000 trials: scatter m 0.131, E 0.069 eV; residual 0.250; both within accuracy 80.6 %
  sample fit: m 0.967 +- 0.159, E 1.870 +- 0.084 eV, residual 0.303
paired: velocities 0.0987 to 3.648 um/s, ratio 37.0
  20000 trials: scatter m 0.498, E 0.261 eV; residual 0.250; both within accuracy 25.7 %
  sample fit: m 1.473 +- 0.636, E 2.276 +- 0.334 eV, residual 0.322
Paired: slope b of L on 1/kT 0.5064 eV; weak direction dE/dm 0.5305 eV
Paired: noise-free Arrhenius slope alone gives 1.494 eV
Paired: m+1 and E+b change ln v by only 0.126 rms after intercept shift
Raw condition number: crossed 13120 (1/T in 1/K), 210 (1/kT in 1/eV)
Raw condition number: paired 815 (1/kT in 1/eV)
Extra runs that cure paired set: 20 nm at 775 K
Cured: s_min 0.866, errors m 0.185, E 0.098 eV
Plain repetition needs 7 copies, 112 runs in all
Kink-pair lowering 0.351 to 0.656 eV
Kink separation at saddle 0.74 to 1.38 nm
Shifts of fitted m and E (eV) by omitted effects:
  1/kT prefactor: crossed -0.000, -0.073; paired +0.014, -0.066
  speed ~ thread length: crossed +1.489, -0.000; paired -0.695, -1.190
  kink-pair lowering: crossed +3.315, -0.519; paired +1.689, -1.378
  core factor 2, not 4: crossed -0.258, -0.000; paired -0.383, -0.068
  true T 10 K higher: crossed +0.000, -0.047; paired -0.009, -0.051
Largest relative to wanted accuracy, crossed set: kink-pair lowering
```
